# Finite-Difference Grid Error in Tunnelling Through a Thick Oxide: test program

```python
"""
Result under test: the second-order finite-difference Schroedinger equation
with spacing a has barrier decay constant k_grid = (2/a) asinh(k a/2), below
the true k by the fraction (k a)^2/24 to leading order. For a thick barrier
of thickness d, with equal leads of wave number q,
  T_grid/T = (1-(q a)^2/4) (1+(k a)^2/4) exp(2 (k-k_grid) d).
Energies are in eV, lengths in nm, masses in free-electron masses.
N barrier sites represent the thickness N*a (interfaces midway between sites).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded

H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
BARRIER, ENERGY, MASS, THICK = 3.1, 0.1, 0.42, 6.0
k = np.sqrt(MASS * (BARRIER - ENERGY) / H2)
q = np.sqrt(MASS * ENERGY / H2)


def measured_step_decay(ka):
    """Decay per grid step from a boundary-value solution."""
    n = int(60 / ka) + 20
    bands = np.zeros((3, n))
    bands[0, 1:] = -1.0
    bands[1] = 2.0 + ka**2
    bands[2, :-1] = -1.0
    source = np.zeros(n)
    source[0] = 1.0
    psi = solve_banded((1, 1), bands, source)
    return np.log(psi[0] / psi[1])


def grid_transmission(a, potential, energy=ENERGY, v_right=0.0,
                      m_lead=MASS, m_ox=MASS):
    """March the grid equation from the outgoing wave back to the source."""
    n = len(potential)
    v = np.concatenate(([0.0, 0.0], potential, [v_right, v_right]))
    m = np.concatenate(([m_lead] * 2, [m_ox] * n, [m_lead] * 2))
    bond = (H2 / (a**2 * 0.5 * (m[:-1] + m[1:]))).tolist()
    excess = (v - energy).tolist()
    t_lead = H2 / (m_lead * a**2)
    th_l = 2 * np.arcsin(np.sqrt(energy / (4 * t_lead)))
    th_r = 2 * np.arcsin(np.sqrt((energy - v_right) / (4 * t_lead)))
    after, here = complex(np.exp(1j * th_r)), 1.0 + 0.0j
    for j in range(n + 2, 0, -1):
        before = here + (bond[j] * (here - after)
                         + excess[j] * here) / bond[j - 1]
        after, here = here, before
    incoming = (after - here * np.exp(-1j * th_l)) / (2j * np.sin(th_l))
    return np.sin(th_r) / np.sin(th_l) / abs(incoming)**2


def flat(d, a, height=BARRIER):
    return np.full(int(round(d / a)), height)


def matched_transmission(d, energy=ENERGY, m_lead=MASS, m_ox=MASS):
    """Continuum transmission by matching wave and flux at both interfaces."""
    kk = np.sqrt(m_ox * (BARRIER - energy) / H2)
    qq = np.sqrt(m_lead * energy / H2)
    g, s, w = kk / m_ox, 1j * qq / m_lead, np.exp(-2 * kk * d)
    # unknowns: reflected, decaying, growing and transmitted amplitudes,
    # the last two taken at the far interface and scaled by exp(kk*d)
    matrix = np.array([[-1, 1, w, 0], [s, -g, g * w, 0],
                       [0, 1, 1, -1], [0, -g, g, -s]], dtype=complex)
    sol = np.linalg.solve(matrix, np.array([1, s, 0, 0], dtype=complex))
    return abs(sol[3])**2 * w


def closed_continuum(d):
    return 1 / (1 + BARRIER**2 * np.sinh(k * d)**2
                / (4 * ENERGY * (BARRIER - ENERGY)))


def closed_grid(n, a):
    t = H2 / (MASS * a**2)
    step = 2 * np.arcsinh(k * a / 2)
    theta = 2 * np.arcsin(q * a / 2)
    return 1 / (1 + (BARRIER * np.sinh(n * step)
                     / (2 * t * np.sin(theta) * np.sinh(step)))**2)


def thick_ratio(d, a):
    k_grid = 2 / a * np.arcsinh(k * a / 2)
    return ((1 - (q * a)**2 / 4) * (1 + (k * a)**2 / 4)
            * np.exp(2 * (k - k_grid) * d))


# Series coefficients and the decay constant measured on the grid
z = sp.symbols("z", positive=True)
series = sp.series(sp.asinh(z / 2), z, 0, 7).removeO()
loss = sp.expand(1 - 2 * series / z)
assert loss.coeff(z, 2) == sp.Rational(1, 24)
assert loss.coeff(z, 4) == -sp.Rational(3, 640)
for ka in (0.2, 0.5, 1.0, 1.5, 2.0, 3.0):
    step = measured_step_decay(ka)
    fraction = 1 - step / ka
    assert abs(step - 2 * np.arcsinh(ka / 2)) < 1e-10
    assert ka**2 / 24 - 3 * ka**4 / 640 < fraction < ka**2 / 24
small = 0.05
assert abs((1 - measured_step_decay(small) / small) * 24 / small**2 - 1) < 1e-3

# Transmission formulas, for thin and thick barriers
for d in (0.2, 1.0, 6.0):
    assert abs(matched_transmission(d) / closed_continuum(d) - 1) < 1e-9
    for a in (0.2, 0.1, 0.05):
        found = grid_transmission(a, flat(d, a))
        assert abs(found / closed_grid(int(round(d / a)), a) - 1) < 1e-8

T_true = matched_transmission(THICK)
print("INPUTS (rough typical oxide values)")
print(f"barrier {BARRIER:.1f} eV, energy {ENERGY:.1f} eV")
print(f"mass {MASS:.2f} m0, oxide thickness {THICK:.1f} nm")
print(f"hbar^2/(2 m0) = {H2:.6f} eV nm^2")
print(f"k = {k:.4f} 1/nm, q = {q:.4f} 1/nm, 2kd = {2*k*THICK:.3f}")
print(f"continuum transmission T = {T_true:.4e}")

print("SPACING: a nm | ka | k_grid 1/nm | loss % | (ka)^2/24 %")
spacings = (0.2, 0.1, 0.05, 0.025)
ratios = {}
for a in spacings:
    kg = measured_step_decay(k * a) / a
    print(f"{a:.3f} | {k*a:.4f} | {kg:.4f} | {100*(1-kg/k):.4f}"
          f" | {100*(k*a)**2/24:.4f}")
print("ERROR: a nm | T_grid | T_grid/T | exp(k^3 a^2 d/12)")
for a in spacings:
    T_grid = grid_transmission(a, flat(THICK, a))
    ratios[a] = T_grid / T_true
    assert abs(ratios[a] / thick_ratio(THICK, a) - 1) < 1e-7
    print(f"{a:.3f} | {T_grid:.4e} | {ratios[a]:.4f}"
          f" | {np.exp(k**3*a**2*THICK/12):.4f}")

A = 0.1
kg = measured_step_decay(k * A) / A
print(f"at a = {A:.1f} nm: 2(k-k_grid)d = {2*(k-kg)*THICK:.4f}")
print(f"  exponential part {np.exp(2*(k-kg)*THICK):.4f}")
print(f"  prefactor part {(1-(q*A)**2/4)*(1+(k*A)**2/4):.4f}")

print(f"THICKNESS at a = {A:.1f} nm: d nm | T_grid/T")
growth = []
for d in (2.0, 4.0, 6.0, 8.0):
    growth.append(grid_transmission(A, flat(d, A)) / matched_transmission(d))
    print(f"{d:.1f} | {growth[-1]:.4f}")
# Equal increments of thickness multiply the error by equal factors
assert np.allclose(np.diff(np.log(growth)), 4 * (k - kg), rtol=1e-5)

# Leading law, design rule and extrapolation
law = k**3 * THICK / 12 + (k**2 - q**2) / 4
assert abs(np.log(ratios[0.025]) / (law * 0.025**2) - 1) < 5e-3
sites = int(np.ceil(THICK / np.sqrt(np.log(1.1) / law)))
a_rule = THICK / sites
rule_ratio = grid_transmission(a_rule, np.full(sites, BARRIER)) / T_true
assert 1.09 < rule_ratio < 1.10
print("DESIGN RULE AND EXTRAPOLATION")
print(f"ln(T_grid/T)/a^2, leading = {law:.3f} 1/nm^2")
print(f"10 % target: {sites} sites, a = {a_rule:.4f} nm")
print(f"  T_grid/T found there = {rule_ratio:.4f}")
extrap = np.exp((4 * np.log(ratios[0.05]) - np.log(ratios[0.1])) / 3)
assert abs(extrap - 1) < 0.2 * abs(ratios[0.05] - 1)
print(f"Richardson on ln T, a = 0.1 and 0.05 nm: T ratio {extrap:.4f}")
extra = grid_transmission(A, np.full(int(round(THICK / A)) + 1, BARRIER))
extra_ratio = extra / T_true
assert abs(extra_ratio / ratios[A] / np.exp(-2 * kg * A) - 1) < 1e-7
print(f"one node too many, a = 0.1 nm: T_grid/T = {extra_ratio:.4f}")

# Effects left out of the model, each computed on a fine and a coarse grid
FINE = 0.0025
FIELD = 1.0                     # MV/cm; 1 MV/cm = 0.1 V/nm
GAP, EPS_OX, EPS_SI = 9.0, 2.1, 11.7
HOT = 358.15                    # K
slope = FIELD * 0.1
kT = const.k * HOT / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
image = (coulomb / (4 * EPS_OX)) * (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)
CAP = 0.1                       # nm, shortest image distance used


def box(x):
    return np.full(len(x), BARRIER)


def tilted(x):
    return BARRIER - slope * x


def imaged(x):
    return BARRIER - image * (1 / np.maximum(x, CAP)
                              + 1 / np.maximum(THICK - x, CAP))


def fine_and_coarse(shape, **options):
    out = []
    for a in (FINE, A):
        x = (np.arange(int(round(THICK / a))) + 0.5) * a
        out.append(grid_transmission(a, shape(x), **options))
    return out


assert abs(fine_and_coarse(box)[0] / T_true - 1) < 2e-3
for lead in (0.92, 0.19):
    fine = fine_and_coarse(box, m_lead=lead)[0]
    assert abs(fine / matched_transmission(THICK, m_lead=lead) - 1) < 5e-3

two_band_mass = MASS * (1 - (BARRIER - ENERGY) / GAP)
cases = {
    "field": (tilted, dict(v_right=-slope * THICK)),
    "lead mass 0.92": (box, dict(m_lead=0.92)),
    "lead mass 0.19": (box, dict(m_lead=0.19)),
    "two-band oxide": (box, dict(m_ox=two_band_mass)),
    "image force": (imaged, {}),
    "energy + kT": (box, dict(energy=ENERGY + kT)),
}
print("NEGLECTED EFFECTS (rough inputs)")
print(f"field {FIELD:.1f} MV/cm, oxide gap {GAP:.1f} eV")
print(f"fast permittivity: oxide {EPS_OX:.1f}, silicon {EPS_SI:.1f}")
print(f"image cap {CAP:.1f} nm, T = {HOT:.2f} K, kT = {kT:.4f} eV")
print(f"two-band effective mass {two_band_mass:.3f} m0")
print("effect | T/T_model | T_grid/T at a = 0.1 nm")
change, remaining = {}, {}
for name, (shape, options) in cases.items():
    fine, coarse = fine_and_coarse(shape, **options)
    change[name], remaining[name] = fine / T_true, coarse / fine
    print(f"{name} | {change[name]:.3g} | {remaining[name]:.3f}")
assert max(change, key=lambda s: abs(np.log(change[s]))) == "two-band oxide"
assert all(value > 1 for value in remaining.values())

half = matched_transmission(THICK / 2)
half_ratio = grid_transmission(A, flat(THICK / 2, A)) / half
print(f"half oxide (trap step): T = {half:.3e}, grid ratio {half_ratio:.3f}")
onset = (BARRIER - ENERGY) / THICK * 10
BREAKDOWN = 10.0
assert FIELD < onset < BREAKDOWN
print(f"Fowler-Nordheim onset {onset:.1f} MV/cm")
print(f"rough breakdown field {BREAKDOWN:.0f} MV/cm")
print("every check passed")
```

Output:

```
INPUTS (rough typical oxide values)
barrier 3.1 eV, energy 0.1 eV
mass 0.42 m0, oxide thickness 6.0 nm
hbar^2/(2 m0) = 0.038100 eV nm^2
k = 5.7507 1/nm, q = 1.0499 1/nm, 2kd = 69.009
continuum transmission T = 5.3498e-31
SPACING: a nm | ka | k_grid 1/nm | loss % | (ka)^2/24 %
0.200 | 1.1501 | 5.4733 | 4.8238 | 5.5118
0.100 | 0.5751 | 5.6743 | 1.3291 | 1.3780
0.050 | 0.2875 | 5.7311 | 0.3413 | 0.3445
0.025 | 0.1438 | 5.7458 | 0.0859 | 0.0861
ERROR: a nm | T_grid | T_grid/T | exp(k^3 a^2 d/12)
0.200 | 1.9647e-29 | 36.7246 | 44.8650
0.100 | 1.4453e-30 | 2.7016 | 2.5881
0.050 | 6.9059e-31 | 1.2909 | 1.2684
0.025 | 5.7050e-31 | 1.0664 | 1.0612
at a = 0.1 nm: 2(k-k_grid)d = 0.9172
  exponential part 2.5022
  prefactor part 1.0797
THICKNESS at a = 0.1 nm: d nm | T_grid/T
2.0 | 1.4658
4.0 | 1.9900
6.0 | 2.7016
8.0 | 3.6678
DESIGN RULE AND EXTRAPOLATION
ln(T_grid/T)/a^2, leading = 103.084 1/nm^2
10 % target: 198 sites, a = 0.0303 nm
  T_grid/T found there = 1.0989
Richardson on ln T, a = 0.1 and 0.05 nm: T ratio 1.0092
one node too many, a = 0.1 nm: T_grid/T = 0.8685
NEGLECTED EFFECTS (rough inputs)
field 1.0 MV/cm, oxide gap 9.0 eV
fast permittivity: oxide 2.1, silicon 11.7
image cap 0.1 nm, T = 358.15 K, kT = 0.0309 eV
two-band effective mass 0.280 m0
effect | T/T_model | T_grid/T at a = 0.1 nm
field | 84.5 | 2.333
lead mass 0.92 | 0.473 | 2.717
lead mass 0.19 | 2.05 | 2.680
two-band oxide | 2.15e+05 | 1.748
image force | 16.8 | 2.343
energy + kT | 1.85 | 2.659
half oxide (trap step): T = 5.169e-16, grid ratio 1.708
Fowler-Nordheim onset 5.0 MV/cm
rough breakdown field 10 MV/cm
every check passed
```
